# Electrostatic Decay Length of an Ideal Cylindrical Gate-All-Around Channel

## 1. What symmetry and dimensions fix

A long cylindrical channel of radius $R$ is surrounded by a gate that holds its whole surface at one potential. Source and drain disturb the potential at the two ends. How far does the disturbance reach?

If the channel holds no mobile charge, the disturbance obeys Laplace's equation. That equation contains no length, and a uniform permittivity cancels from it. Translation symmetry along the axis $z$ allows solutions proportional to $e^{-z/\lambda}$, and the only length available to set $\lambda$ is $R$. Therefore

$$\lambda=\frac{R}{C},$$

with $C$ a pure number. The radial problem will give $C=2.4048$. An insulator would add a thickness and a permittivity ratio, and mobile charge would add a screening length; $C$ would then depend on these.

## 2. Model and separation of the doping

The channel occupies $0\le r<R$, $0<z<L$. Its permittivity $\varepsilon$ is uniform and isotropic, and its acceptor density $N_A$ is uniform. The transistor is n-type and below threshold, so electrons are neglected, and the channel is depleted of holes. The charge density is $-qN_A$, and Poisson's equation reads

$$\nabla^2\phi=\frac{qN_A}{\varepsilon}.$$

Potentials are measured from the channel surface, so $\phi(R,z)=0$. Source and drain are idealized as flat equipotentials, $\phi(r,0)=U_S$ and $\phi(r,L)=U_D$. The electron energy is $-q\phi$.

Far from both ends $\phi$ depends on $r$ alone:

$$\frac1r\frac{d}{dr}\left(r\frac{d\phi_0}{dr}\right)=\frac{qN_A}{\varepsilon}
\;\Rightarrow\; r\frac{d\phi_0}{dr}=\frac{qN_Ar^2}{2\varepsilon}.$$

The integration constant is zero because the field is finite on the axis. A second integration with $\phi_0(R)=0$ gives

$$\phi_0(r)=-\frac{qN_A}{4\varepsilon}(R^2-r^2).$$

Write $\phi=\phi_0+u$. The doping term cancels, leaving

$$\nabla^2u=0,\qquad u(R,z)=0,\qquad u(r,0)=U_S+\frac{qN_A}{4\varepsilon}(R^2-r^2),$$

and the same form at $z=L$ with $U_D$. Doping and bias thus enter only through the end conditions; they cannot change the decay constants.

## 3. The radial eigenvalue

Insert $u=f(r)g(z)$ and divide by $fg$:

$$\frac{1}{rf}(rf')'=-\frac{g''}{g}=-k^2.$$

The two sides depend on different variables, so both are constant. To find the sign of $k^2$, multiply $(rf')'=-k^2rf$ by $f$ and integrate by parts. The boundary term $rff'$ vanishes at both limits, so

$$k^2=\frac{\int_0^R r f'^2\,dr}{\int_0^R r f^2\,dr}>0.$$

Zero is excluded, since a constant $f$ that vanishes at $R$ vanishes everywhere. Hence $g''=k^2g$ has real exponentials $e^{\pm kz}$.

With $x=kr$ the radial equation becomes Bessel's equation of order zero, $(xf')'+xf=0$. Try $f=\sum_m c_mx^{2m}$. Matching powers gives $(2m)^2c_m=-c_{m-1}$, and with $c_0=1$

$$J_0(x)=1-\frac{x^2}{4}+\frac{x^4}{64}-\frac{x^6}{2304}+\cdots$$

The second solution, $Y_0$, diverges logarithmically on the axis and is rejected. The gate condition is $J_0(kR)=0$. If $j_1<j_2<\dots$ are the positive zeros of $J_0$,

$$k_n=\frac{j_n}{R},\qquad j_1=2.4048,\qquad j_2=5.5201.$$

The slowest axially symmetric mode has $1/k_1=R/j_1$. A finite-volume solution of the radial equation, which uses no Bessel functions, also gives a lowest $kR$ of 2.4048.

**Modes that depend on angle.** A factor $\cos m\theta$ adds $m^2\int f^2/r\,dr$ to the numerator of the quotient for $k^2$. This raises $k$ above $k_1$, because $k_1^2$ is the smallest value of the original quotient (shown in Section 6). The smallest such value belongs to $m=1$, where $kR=3.8317$. Asymmetric disturbances therefore die out faster.

## 4. Amplitudes and the meaning of the decay length

A decay constant matters only if its mode is excited. Let $f_n=J_0(k_nr)$. Multiply the equation for $f_n$ by $f_p$, subtract the same with $n$ and $p$ exchanged, and integrate:

$$(k_p^2-k_n^2)\int_0^R r f_nf_p\,dr=\left[r(f_n'f_p-f_p'f_n)\right]_0^R=0.$$

Modes with different $n$ are orthogonal with weight $r$. That they also form a complete set is a general property of this type of eigenvalue problem, used here without proof.

Define $J_1=-J_0'$. Bessel's equation then gives $J_1'=J_0-J_1/x$, and differentiation confirms

$$\frac{d}{dx}(xJ_1)=xJ_0,\qquad \frac{d}{dx}\left[\frac{x^2}{2}(J_0^2+J_1^2)\right]=xJ_0^2.$$

Since $J_0(j_n)=0$, these yield

$$\int_0^R rf_n\,dr=\frac{R^2J_1(j_n)}{j_n},\qquad \int_0^R rf_n^2\,dr=\frac{R^2}{2}J_1^2(j_n).$$

For the doping term, integrate by parts twice:

$$\int_0^{j_n}x(j_n^2-x^2)J_0\,dx=2\int_0^{j_n}x^2J_1\,dx=4\int_0^{j_n}xJ_0\,dx=4j_nJ_1(j_n).$$

With $r=xR/j_n$ this means $\int_0^R r(R^2-r^2)f_n\,dr=4R^4J_1(j_n)/j_n^3$. Dividing the overlaps by the norm gives the source amplitude

$$a_n=\frac{2}{j_nJ_1(j_n)}\left[U_S+\frac{qN_AR^2}{\varepsilon j_n^2}\right].$$

The drain amplitude $b_n$ has $U_D$ in place of $U_S$. The axial function that equals $a_n$ at $z=0$ and $b_n$ at $z=L$ completes the solution:

$$u=\sum_n J_0(k_nr)\,\frac{a_n\sinh k_n(L-z)+b_n\sinh k_nz}{\sinh k_nL}.$$

When the drain is far away, the source part becomes $\sum_n a_nJ_0(k_nr)e^{-k_nz}$. At large $z$ the first term dominates, provided $a_1\ne0$, which holds for every $U_S>0$. Hence

$$\boxed{\lambda=\frac{R}{j_1}=\frac{R}{2.405}}$$

This is an asymptotic law. For an undoped channel the factors $2/[j_nJ_1(j_n)]$ are $1.6020$ and $-1.0648$ for the first two modes. On the axis the second mode falls to one percent of the first at

$$z=\frac{R}{j_2-j_1}\ln\left(100\times\frac{1.0648}{1.6020}\right)=1.35\,R.$$

Closer to the contact, the first mode alone does not describe the axial potential to that accuracy.

## 5. Consequences for the barrier

Take an undoped channel with $L\gg\lambda$, and write $c=2/[j_1J_1(j_1)]=1.602$. Around mid-channel, on the axis,

$$u\simeq c\left[U_Se^{-z/\lambda}+U_De^{-(L-z)/\lambda}\right].$$

Setting the derivative to zero makes the two terms equal:

$$z_{\min}=\frac L2-\frac\lambda2\ln\frac{U_D}{U_S}.$$

Each term then equals the geometric mean of the two, so

$$u_{\min}=2c\sqrt{U_SU_D}\,e^{-L/2\lambda}.$$

The formula requires $z_{\min}$ to lie inside the channel, beyond the contact regions where higher modes matter. The barrier seen from the source is $q(U_S-u_{\min})$. Two device quantities follow.

*Drain-induced barrier lowering.* At fixed gate voltage $U_S$ is fixed, and the barrier lowering per volt of drain bias is $\Delta u_{\min}/\Delta U_D$.

*Subthreshold swing.* Raising the gate voltage by $\delta V$ raises the surface potential by $\delta V$, so $U_S$ and $U_D$ both fall by $\delta V$. The barrier falls by $(1-\eta)q\,\delta V$, where

$$\eta=\frac{\partial u_{\min}}{\partial U_S}+\frac{\partial u_{\min}}{\partial U_D}
=c\,e^{-L/2\lambda}\,\frac{U_S+U_D}{\sqrt{U_SU_D}}.$$

For current that passes thermally over the barrier, with slowly varying prefactors neglected, the swing is $(kT/q)\ln10/(1-\eta)$.

## 6. Two comparisons

**A parabolic radial profile.** Let $f=1-r^2/R^2$, whose radial Laplacian is $-4/R^2$. Imposing the separated equation on the axis, where $f=1$, gives $k^2=4/R^2$ and $\lambda=R/2$. This is 20% above the true value.

The integral quotient of Section 3 does better. Its numerator is $\int_0^R4r^3/R^4\,dr=1$ and its denominator is $R^2/6$, so $k=\sqrt6/R$ and $\lambda=R/2.449$, which is 1.8% too small. The sign of this error is guaranteed. Expanding any trial $f$ that vanishes at $R$ in the true modes turns the quotient into an average of the $k_n^2$ with non-negative weights, which cannot be less than $k_1^2$.

**A slab between two gates.** For a slab of thickness $2R$ the transverse equation is $f''=-k^2f$ with $f(\pm R)=0$. The slowest mode is $\cos(\pi x/2R)$, so $\lambda=2R/\pi$. At equal thickness this is 1.53 times the cylinder's value: a surrounding gate screens in two transverse directions instead of one.

## 7. When an insulator is negligible

Let an insulator of permittivity $\varepsilon_i$ and thickness $t$ separate channel and gate. If it is thin, its radial field is nearly uniform. Continuity of normal displacement at $r=R$ gives

$$\varepsilon f'(R)=-\varepsilon_i\frac{f(R)}{t}
\;\Rightarrow\; f(R)=-s f'(R),\qquad s=\frac{\varepsilon}{\varepsilon_i}t.$$

With $f=J_0(kr)$ this is $J_0(kR)=skJ_1(kR)$. Put $kR=j_1(1-\delta)$ and keep first order. The left side is $j_1\delta J_1(j_1)$ and the right side is $(s/R)j_1J_1(j_1)$, so $\delta=s/R$ and

$$\lambda\simeq\frac{R+(\varepsilon/\varepsilon_i)t}{j_1}.$$

A thin layer, $t\ll R$, is therefore negligible only if also $(\varepsilon/\varepsilon_i)t\ll R$, which is the stricter condition when the channel has the larger permittivity. The ideal result does not depend on the channel material, but this correction does: at fixed insulator and radius it grows with $\varepsilon$.

For any thickness, the insulator solution that vanishes at the gate radius $b=R+t$ is

$$\psi(r)=J_0(kr)Y_0(kb)-Y_0(kr)J_0(kb).$$

The same $k$ applies in both materials, because the potentials must match at every $z$. Continuity of potential and normal displacement then requires

$$\varepsilon\,\psi(R)\left.\frac{dJ_0(kr)}{dr}\right|_R=\varepsilon_i\,J_0(kR)\,\psi'(R),$$

whose smallest positive root gives $\lambda=1/k$.

## 8. Worked example: a silicon nanowire

Take $R=4$ nm, $L=15$ nm and $T=300$ K, with an undoped channel, $U_S=0.50$ V and a drain bias of 0.70 V, so $U_D=1.20$ V. Then

$$\lambda=\frac{4}{2.4048}=1.663\ \text{nm},\qquad \frac L\lambda=9.02,\qquad e^{-L/2\lambda}=0.0110.$$

A two-dimensional numerical solution for the same radius, in a 24 nm channel disturbed only by its source, gives a decay length of 1.664 nm. The barrier quantities are

$$u_{\min}=2(1.602)\sqrt{0.50\times1.20}\,(0.01101)\ \text{V}=27.3\ \text{mV},$$

$$z_{\min}=7.5-\tfrac12(1.663)\ln2.4=6.77\ \text{nm}.$$

For the 15 nm channel the numerical solution gives 27.3 mV and, on a grid of 0.05 nm spacing, 6.78 nm. The barrier is $0.500-0.027=0.473$ eV. At a drain bias of 0.05 V, $u_{\min}=18.5$ mV, so the drain effect is $(27.32-18.50)/0.65\simeq13.6$ mV/V. Finally $\eta=0.0387$, and the swing is $59.5/(1-0.0387)=61.9$ mV/decade.

The series was also tested with strong doping, $5\times10^{18}$ cm$^{-3}$, which bends the potential by 30.9 mV between surface and axis. At mid-channel it differs from the numerical solution by less than 0.005 mV.

## 9. The model beside a real device

A gate can also surround a flat sheet instead of a round wire; the slab is then the closer limit. A real device also has an insulator between channel and gate, and this changes $\lambda$ considerably. With 0.8 nm of SiO$_2$ (permittivity ratio taken as $11.7/3.9=3$), $s=2.4$ nm is not small beside 4 nm. The matching condition gives $\lambda=2.60$ nm, 56% above the ideal value; the thin-layer formula gives 2.66 nm. A layer of relative permittivity 20 with the same $s$ is 4.1 nm thick and gives 2.99 nm, so equal planar equivalent thickness does not ensure equal $\lambda$. At fixed $L$, $e^{-L/2\lambda}$ rises from 0.011 to 0.056 and 0.081 respectively. Keeping $L/\lambda=9.02$ with the SiO$_2$ layer would require $L\simeq23$ nm.

Other omissions, estimated for the ideal example, are these.

- **Mobile charge.** A uniform electron density $n$ shifts the axial potential by $kT/q$ when $qnR^2/4\varepsilon=kT/q$, or $n=4.2\times10^{18}$ cm$^{-3}$. With the Fermi level at the source band edge, the barrier top holds about $3\times10^{11}$ cm$^{-3}$, and on the source side the larger density is exceeded only within about 0.3 nm of the contact. If the drain is doped alike, the same happens there over a still shorter distance, because the field is stronger. In a more heavily doped source the Fermi level lies above the band edge; at the same $U_S$ this raises both the density at the barrier top and the distance near the source. If a uniform classical electron gas did fill the channel, its linear response would give $\nabla^2u=u/L_D^2$ with $L_D^2=\varepsilon kT/q^2n$, hence $1/\lambda^2=(j_1/R)^2+1/L_D^2$. The ideal law therefore belongs to the subthreshold state.
- **Contact depletion.** At $10^{20}$ cm$^{-3}$ source doping, a planar estimate with the full 0.5 V dropped in the source gives 2.5 nm. This is an upper estimate, since part of the voltage drops in the channel. The depth grows as the square root of the voltage, so the same estimate for an equally doped drain at 1.2 V gives 3.9 nm. The effective contact planes may thus shift by amounts comparable with $\lambda$ at the source and up to about $2.4\lambda$ at the drain, which can change the barrier lowering considerably.
- **Confinement.** With silicon masses 0.19 and 0.92 $m_0$ across the wire and hard walls, $J_0(k_1r)$ as a trial function bounds the ground-state energy above by 44 meV. In a uniform wire the shift is the same at every $z$. Averaging the first mode over this state gives 0.72 of its axial value, reducing the drain effect to about 10 mV/V.
- **Tunnelling.** A semiclassical estimate with mass 0.19 $m_0$ and the barrier found on the axis gives a below-barrier current 0.54 times the classical over-barrier current. Averaging the potential over the confined state would lower this ratio somewhat. The swing of 61.9 mV/decade thus describes only part of the current.
- **Drain field.** On the axis, the field at the drain is about 4 MV/cm. This is far above the breakdown field of lightly doped bulk silicon, roughly 0.3 MV/cm. That bulk value cannot be applied directly to a drop of about 1.2 V over a few nanometres, where a carrier gains little more than the gap energy. The comparison therefore neither predicts avalanche breakdown nor establishes safe operating conditions. The potential rise from the barrier top, 1.17 V, slightly exceeds the 1.12 V corresponding to the bulk gap adopted here, so the bands overlap in energy by roughly 50 meV. Band-to-band tunnelling through this window also needs empty states in the drain; at a drain doping of $10^{20}$ cm$^{-3}$ most of them are filled. Confinement widens the gap, by about 40 meV from the electrons alone. With the holes' share added it can close this window, which a somewhat larger drain bias would reopen. No tunnelling current is estimated here.
- **Dopants.** At $10^{17}$ cm$^{-3}$ the channel contains 0.075 dopants on average, so a smooth density cannot describe an individual device.
- **Temperature.** At 358 K, with $U_S$ and $U_D$ held fixed, the swing becomes 73.9 mV/decade. At fixed geometry the ideal $\lambda$ does not change.

The numerical output below lists the values behind these figures.

## Table of computed values

```
first zero of J0: 2.4048; second: 5.5201
first zero of J1 (angular mode): 3.8317
k R from radial finite volumes: 2.4048
k R, angular mode, finite volumes: 3.8317
radius R: 4.0 nm; gate length L: 15.0 nm; T: 300 K
U_S: 0.50 V; U_D: 1.20 V; low-bias U_D: 0.55 V
decay length R/j1: 1.6633 nm; ratio to R: 0.4158
decay length from 2D solution: 1.6636 nm
flat-contact amplitudes, modes 1 and 2: 1.6020, -1.0648
distance for second mode at 1 percent: 5.39 nm
doped test density: 5.0e+18 cm^-3
doped test axial bending: 30.9 mV
doped series error at mid-channel: 0.0044 mV
L/lambda: 9.018; exp(-L/(2 lambda)): 0.01101
u_min formula: 27.32 mV; 2D: 27.26 mV
minimum position formula: 6.77 nm; 2D: 6.78 nm
low-bias u_min formula: 18.50 mV
barrier height from 2D: 0.4727 eV
drain effect formula: 13.58 mV/V; 2D: 13.54 mV/V
gate coupling loss formula: 0.0387; 2D: 0.0386
subthreshold swing: 61.92 mV/decade
ideal swing at 300 K: 59.53 mV/decade
parabola on axis: k R = 2.0000; lambda = 2.0000 nm
parabola variational: k R = 2.4495; lambda = 1.6330 nm
permittivities Si, SiO2, high-k: 11.7, 3.9, 20.0
SiO2 0.80 nm: lambda = 2.5961 nm
SiO2 thin-layer formula: lambda = 2.6613 nm
high-k 4.10 nm: lambda = 2.9868 nm
exp(-L/(2 lambda)) with SiO2: 0.05563
exp(-L/(2 lambda)) with high-k: 0.08119
conduction-band density of states: 2.74e+19 cm^-3
electron density at barrier top: 3.14e+11 cm^-3
density that bends potential by kT/q: 4.18e+18 cm^-3
source spill-over distance: 0.29 nm
source doping: 1.0e+20 cm^-3; planar depletion: 2.54 nm
masses m_t, m_l: 0.19, 0.92 m0; gap: 1.12 eV
confinement energy upper bound: 43.7 meV
subband average / axial value of first mode: 0.7232
below-barrier / classical thermionic current: 0.542
axial field at drain, on axis: 3.98 MV/cm
band-to-band energy window: 52.7 meV
mean dopants in channel at 1.0e+17 cm^-3: 0.075
swing at 358 K: 73.90 mV/decade
```
